**Boron energy from BF2+ crossing a 1 kV sheath**

A BF2+ ion that crosses a collisionless sheath intact gives its boron atom the energy K_B = m_B/(m_B + 2m_F) · eV0 at first contact. Here m_B and m_F are the atomic masses of boron-11 and fluorine-19, e is the elementary charge and V0 is the sheath drop. For V0 = 1 kV the output gives about 225 eV for boron and 388 eV for each fluorine. The program follows a chain of three bonded atoms through the sheath and asserts that boron receives its mass share whether the charge sits on boron or on an end fluorine. With the bonds removed and the charge on boron, it asserts that boron takes the full drop. Further assertions test the sheath thickness against a numerical solution of Poisson's equation, and the transit time, image energy and internal-motion spread against direct integration. For the rough plasma values used, about 11 percent of the ions collide in the sheath. An internal boron energy of 1 eV spreads the boron energy by 17 eV rms.

## Check in Python

```python
# Result under test: a BF2+ ion that falls through a collisionless sheath of
# drop V0 brings its boron atom to the surface with kinetic energy
#     E_B = m_B / (m_B + 2 m_F) * e V0     (about 225 eV for V0 = 1 kV).
# Symbols: m_B, m_F atomic masses; M ion mass; e elementary charge (esu);
# Te electron temperature (energy); n_s ion density at the sheath edge;
# s sheath thickness; u_B = sqrt(Te/M) Bohm speed; J ion current density.
# Gaussian units (cm, g, s, esu, erg) are used inside; engineering units print.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp

# ---------- constants in Gaussian units ----------
e = const.e * const.c * 10.0              # esu
eV = const.e * 1.0e7                      # erg
u = const.atomic_mass * 1.0e3             # g
statvolt = const.c * 1.0e-6               # volts in one statvolt

# ---------- inputs (plasma values are rough typical ones) ----------
m_B, m_B10, m_F = 11.009305 * u, 10.012937 * u, 18.998403 * u
drop_volts = 1000.0
Te_eV = 3.0
n_s = 5.0e10                              # cm^-3
pressure_mTorr, gas_K = 2.0, 300.0
cross_section = 5.0e-15                   # cm^2
pulse = 20.0e-6                           # s
plasma_potential = 15.0                   # V above the grounded chamber
image_distance = 0.3e-7                   # cm, where the ion is neutralised
bond_eV = 7.0                             # rough energy per B-F bond

# ---------- derived formulas ----------
M = m_B + 2.0 * m_F
V0 = drop_volts / statvolt
Te = Te_eV * eV
share_B, share_F = m_B / M, m_F / M
E_B = share_B * e * V0 / eV
E_F = share_F * e * V0 / eV
v0 = np.sqrt(2.0 * e * V0 / M)
u_B = np.sqrt(Te / M)
debye = np.sqrt(Te / (4.0 * np.pi * n_s * e**2))
s = np.sqrt(2.0) / 3.0 * debye * (2.0 * e * V0 / Te)**0.75
transit = 3.0 * s / v0
entry = 0.5 * Te / (e * V0)               # entry energy / sheath energy


# ---------- test 1: three bonded atoms followed through the sheath ----------
def fall_of_chain(charged, stiffness, dt=5.0e-5):
    """Chain F-B-F along the field, charge on one atom only.
    Units: sheath thickness 1, ion mass 1, charge times drop 1.
    Positions are displacements from the rest places in the chain.
    Returns the kinetic energies (eV) of F, B, F as the charge lands."""
    m1, m2, m3 = share_F, share_B, share_F
    x1 = x2 = x3 = 0.0
    v1 = v2 = v3 = np.sqrt(2.0 * entry).item()

    def accelerations(x1, x2, x3):
        place = (x1, x2, x3)[charged]
        pull = 4.0 / 3.0 * max(place, 0.0)**(1.0 / 3.0)
        left, right = stiffness * (x2 - x1), stiffness * (x3 - x2)
        forces = [left, right - left, -right]
        forces[charged] += pull
        return forces[0] / m1, forces[1] / m2, forces[2] / m3

    a1, a2, a3 = accelerations(x1, x2, x3)
    for _ in range(200000):
        v1 += 0.5 * dt * a1
        v2 += 0.5 * dt * a2
        v3 += 0.5 * dt * a3
        x1 += dt * v1
        x2 += dt * v2
        x3 += dt * v3
        a1, a2, a3 = accelerations(x1, x2, x3)
        v1 += 0.5 * dt * a1
        v2 += 0.5 * dt * a2
        v3 += 0.5 * dt * a3
        if (x1, x2, x3)[charged] >= 1.0:
            break
    else:
        raise AssertionError("the chain did not reach the surface")
    return 0.5 * drop_volts * np.array([m1 * v1**2, m2 * v2**2, m3 * v3**2])


charge_on_B = fall_of_chain(1, 1.0e6)
charge_on_F = fall_of_chain(0, 1.0e6)
unbonded = fall_of_chain(1, 0.0)
expected = np.array([E_F, E_B, E_F]) * (1.0 + entry)
# tolerance: leftover vibration of the bonds and one time step of overshoot
assert np.allclose(charge_on_B, expected, rtol=3.0e-3)
assert np.allclose(charge_on_F, expected, rtol=3.0e-3)
assert abs(unbonded[1] / (drop_volts + share_B * Te_eV / 2) - 1) < 1.0e-3


# ---------- test 2: sheath thickness from Poisson's equation ----------
def poisson_thickness(entry_ratio):
    """Distance, in units of s, over which the full drop builds up."""
    J = e * n_s * u_B
    strength = 4.0 * np.pi * J * s**2 / (V0 * v0)

    def slope(z, y):
        return [y[1], strength / np.sqrt(entry_ratio + max(y[0], 0.0))]

    def reached(z, y):
        return y[0] - 1.0
    reached.terminal = True
    run = solve_ivp(slope, (0.0, 3.0), [0.0, 0.0], events=reached,
                    rtol=1.0e-9, atol=1.0e-12)
    assert len(run.t_events[0]) == 1
    return run.t_events[0][0]


# tolerance: the small entry energy itself thickens the sheath by 0.15 percent
assert abs(poisson_thickness(1.0e-6) - 1.0) < 3.0e-3
thickness_with_entry = poisson_thickness(entry) * s

# ---------- test 3: transit time by quadrature over the potential ----------
# x = s y^(3/4) for the drop fraction y; put y = q^4 to remove the singularity
time_sum = quad(lambda q: 3.0 * s * q**2 / (v0 * q**2), 0.0, 1.0)[0]
assert abs(time_sum / transit - 1.0) < 1.0e-9
# the same time from the field seen by a moving ion, which grows as 4 pi J t
J = e * n_s * u_B
moving = solve_ivp(lambda t, y: [y[1], e * 4.0 * np.pi * J * t / M],
                   (0.0, transit), [0.0, 0.0], rtol=1.0e-10, atol=1.0e-12)
assert abs(moving.y[0, -1] / s - 1.0) < 1.0e-6
assert abs(moving.y[1, -1] / v0 - 1.0) < 1.0e-6

# ---------- test 4: spread from motion of boron inside the ion ----------
cosines, weights = np.polynomial.legendre.leggauss(20)
spreads = []
for inner in (0.1, 1.0):
    speed = np.sqrt(2.0 * inner * eV / m_B)
    along = v0 + speed * cosines
    across = speed * np.sqrt(1.0 - cosines**2)
    energies = 0.5 * m_B * (along**2 + across**2) / eV
    mean = np.sum(weights * energies) / 2.0
    rms = np.sqrt(np.sum(weights * (energies - mean)**2) / 2.0)
    assert abs(mean - (E_B + inner)) < 1.0e-6
    assert abs(rms - 2.0 * np.sqrt(E_B * inner / 3.0)) < 1.0e-6
    low = 0.5 * m_B * (v0 - speed)**2 / eV
    high = 0.5 * m_B * (v0 + speed)**2 / eV
    assert abs((high - low) / 2.0 - 2.0 * np.sqrt(E_B * inner)) < 1.0e-6
    spreads.append((inner, mean, rms, low, high))

# ---------- test 5: image attraction, work of the force e^2/(2z)^2 ----------
image = e**2 / (4.0 * image_distance) / eV
work = quad(lambda w: e**2 / 4.0, 0.0, 1.0 / image_distance)[0] / eV  # w = 1/z
assert abs(work / image - 1.0) < 1.0e-9

# ---------- sizes of the other neglected effects ----------
pressure_Pa = pressure_mTorr * 1.0e-3 * const.torr
gas_density = pressure_Pa / (const.k * gas_K) * 1.0e-6     # cm^-3
free_path = 1.0 / (gas_density * cross_section)
collided = 1.0 - np.exp(-s / free_path)
transient = s / (s + u_B * pulse)
E_B_BF = m_B / (m_B + m_F) * drop_volts
E_B10 = m_B10 / (m_B10 + 2.0 * m_F) * drop_volts
assert abs(E_B - 225.0) < 1.0             # the claim "about 225 eV"

# ---------- printed numbers ----------
print(f"boron-11 mass: {m_B / u:.4f} u")
print(f"fluorine-19 mass: {m_F / u:.4f} u")
print(f"BF2 ion mass: {M / u:.4f} u")
print(f"sheath drop: {drop_volts:.0f} V")
print(f"boron share of the energy: {share_B:.5f}")
print(f"fluorine share, each atom: {share_F:.5f}")
print(f"impact speed: {v0:.4e} cm/s")
print(f"boron energy at contact: {E_B:.1f} eV")
print(f"boron energy at contact, converted: {E_B * eV:.3e} erg")
print(f"fluorine energy at contact, each: {E_F:.1f} eV")
print(f"sum over the three atoms: {E_B + 2 * E_F:.1f} eV")
print(f"chain run, entry energy included, formula: {expected[1]:.1f} eV")
print(f"chain run, charge on boron, boron energy: {charge_on_B[1]:.1f} eV")
print(f"chain run, charge on fluorine, boron energy: {charge_on_F[1]:.1f} eV")
print(f"chain run, bonds removed, boron energy: {unbonded[1]:.1f} eV")
print(f"boron from B+ at the same drop: {drop_volts:.1f} eV")
print(f"boron from BF+ at the same drop: {E_B_BF:.1f} eV")
print(f"boron-10 from its BF2+ at the same drop: {E_B10:.1f} eV")
print(f"drop that gives boron 1 keV in BF2+: {1.0 / share_B:.2f} kV")
print(f"electron temperature (rough): {Te_eV:.1f} eV")
print(f"sheath-edge density (rough): {n_s:.1e} cm^-3")
print(f"Debye length: {debye * 10:.4f} mm")
print(f"Bohm speed: {u_B:.3e} cm/s")
print(f"sheath thickness, cold entry: {s * 10:.2f} mm")
print(f"sheath thickness, Bohm entry: {thickness_with_entry * 10:.2f} mm")
print(f"transit time, cold entry: {transit * 1e6:.3f} us")
print(f"gas pressure (rough): {pressure_mTorr:.1f} mTorr")
print(f"gas temperature: {gas_K:.0f} K")
print(f"collision cross-section (rough): {cross_section:.1e} cm^2")
print(f"gas density: {gas_density:.2e} cm^-3")
print(f"mean free path: {free_path * 10:.1f} mm")
print(f"ions that collide in the sheath: {100 * collided:.1f} percent")
print(f"pulse length (rough): {pulse * 1e6:.0f} us")
print(f"ions caught in opening transient: {100 * transient:.1f} percent")
print(f"entry energy of the ion: {Te_eV / 2:.2f} eV")
print(f"boron gain from entry energy: {share_B * Te_eV / 2:.2f} eV")
print(f"plasma potential (rough): {plasma_potential:.0f} V")
print(f"boron gain if 1 kV is the bias: {share_B * plasma_potential:.1f} eV")
print(f"neutralisation distance (rough): {image_distance * 1e7:.1f} nm")
print(f"image energy of the ion: {image:.2f} eV")
print(f"boron gain from image attraction: {share_B * image:.2f} eV")
for inner, mean, rms, low, high in spreads:
    print(f"inner boron energy {inner:.1f} eV: mean {mean:.1f} eV, "
          f"rms {rms:.1f} eV")
    print(f"   lowest {low:.1f} eV, highest {high:.1f} eV")
print(f"energy per B-F bond (rough): {bond_eV:.0f} eV")
print(f"cost of breaking both bonds: {2 * bond_eV:.0f} eV")
print(f"that cost over boron energy: {200 * bond_eV / E_B:.1f} percent")
print("done: every assertion held")
```

Printed output:

```
boron-11 mass: 11.0093 u
fluorine-19 mass: 18.9984 u
BF2 ion mass: 49.0061 u
sheath drop: 1000 V
boron share of the energy: 0.22465
fluorine share, each atom: 0.38767
impact speed: 6.2751e+06 cm/s
boron energy at contact: 224.7 eV
boron energy at contact, converted: 3.599e-10 erg
fluorine energy at contact, each: 387.7 eV
sum over the three atoms: 1000.0 eV
chain run, entry energy included, formula: 225.0 eV
chain run, charge on boron, boron energy: 225.0 eV
chain run, charge on fluorine, boron energy: 225.0 eV
chain run, bonds removed, boron energy: 1000.4 eV
boron from B+ at the same drop: 1000.0 eV
boron from BF+ at the same drop: 366.9 eV
boron-10 from its BF2+ at the same drop: 208.6 eV
drop that gives boron 1 keV in BF2+: 4.45 kV
electron temperature (rough): 3.0 eV
sheath-edge density (rough): 5.0e+10 cm^-3
Debye length: 0.0576 mm
Bohm speed: 2.430e+05 cm/s
sheath thickness, cold entry: 3.56 mm
sheath thickness, Bohm entry: 3.77 mm
transit time, cold entry: 0.170 us
gas pressure (rough): 2.0 mTorr
gas temperature: 300 K
collision cross-section (rough): 5.0e-15 cm^2
gas density: 6.44e+13 cm^-3
mean free path: 31.1 mm
ions that collide in the sheath: 10.8 percent
pulse length (rough): 20 us
ions caught in opening transient: 6.8 percent
entry energy of the ion: 1.50 eV
boron gain from entry energy: 0.34 eV
plasma potential (rough): 15 V
boron gain if 1 kV is the bias: 3.4 eV
neutralisation distance (rough): 0.3 nm
image energy of the ion: 1.20 eV
boron gain from image attraction: 0.27 eV
inner boron energy 0.1 eV: mean 224.8 eV, rms 5.5 eV
   lowest 215.3 eV, highest 234.2 eV
inner boron energy 1.0 eV: mean 225.7 eV, rms 17.3 eV
   lowest 195.7 eV, highest 255.6 eV
energy per B-F bond (rough): 7 eV
cost of breaking both bonds: 14 eV
that cost over boron energy: 6.2 percent
done: every assertion held
```
